\section*{The retarded cumulant in Landau form, solved with one level and one phonon mode}

When an electron enters a polar oxide, the lattice relaxes around it. Its spectral function then contains a shifted main peak and satellites, in which phonons have been emitted or absorbed. The retarded cumulant builds this whole pattern from the second-order self-energy. One electron level coupled to one phonon mode allows a comparison with an exact solution.

\subsection*{Conventions and general statement}

Set $\hbar=1$, so that frequencies are energies. The band is empty before the electron is added, and the phonons are in equilibrium at temperature $T$. The bare level is $\varepsilon$; for a Bloch state, read $\varepsilon_{\mathbf k}$. Energies measured from it are called $x$. The bare retarded function is $G_0(t)=-i\theta(t)e^{-i\varepsilon t}$, or $1/(x+i0)$ in energy. Any static part of the self-energy is included in $\varepsilon$. The rest of the second-order retarded self-energy is
\begin{equation}
\Sigma(\varepsilon+x)=\int_{-\infty}^{\infty}\frac{\beta(w)\,dw}{x-w+i0},\qquad
\beta(w)=\frac{|\mathrm{Im}\,\Sigma(\varepsilon+w)|}{\pi}\ge 0,
\label{sigma}
\end{equation}
where $\int\beta\,dw$ is assumed finite. For a single fixed level, positive $w$ means that energy goes to the lattice, negative $w$ that energy comes from it.

Write $G=G_0e^{C}$ and match the term of first order in $C$ to $G_0\Sigma G_0$. For one value of $w$ and $t>0$, the Fourier integral of $1/[(x+i0)^2(x-w+i0)]$ is closed in the lower half-plane. The double pole at $x=0$ gives $it/w-1/w^2$, and the pole at $x=w$ gives $e^{-iwt}/w^2$. Hence
\begin{equation}
C(t)=\int_{-\infty}^{\infty}\beta(w)\,\frac{e^{-iwt}+iwt-1}{w^2}\,dw .
\label{landau}
\end{equation}
This is the Landau form. The spectral function is
\begin{equation}
A(\varepsilon+x)=-\frac{1}{\pi}\mathrm{Im}\,G
=\frac1\pi\,\mathrm{Re}\int_0^\infty e^{ixt+C(t)}\,dt .
\label{spectrum}
\end{equation}

Suppose first that $\beta$ vanishes in an interval around $w=0$. The three terms of (\ref{landau}) can then be integrated separately:
\begin{equation}
e^{C(t)}=Z\,e^{-i\Sigma(\varepsilon)t}
\sum_{m=0}^{\infty}\frac{1}{m!}\left[\int\frac{\beta(w)}{w^2}e^{-iwt}dw\right]^m,
\qquad
Z=e^{\Sigma'(\varepsilon)},
\label{poisson}
\end{equation}
with $\Sigma(\varepsilon)=-\int\beta/w\,dw$ and $\Sigma'(\varepsilon)=-\int\beta/w^2\,dw$, where the prime is the derivative with respect to energy. This is a compound Poisson series: $m$ counts phonon events, and $\beta/w^2$ is the density of their mean number in the energy $w$. Each term contributes a non-negative spectrum.

Three properties follow.
\begin{itemize}
\item $C(0)=0$, so $A$ integrates to 1.
\item $C'(0)=0$, so the centroid stays at $\varepsilon$.
\item The term without events lies at $\varepsilon+\mathrm{Re}\,\Sigma(\varepsilon)$ and has weight $Z$.
\end{itemize}
If $\beta$ does not vanish near $w=0$, cut out $|w|<\delta$ and let $\delta\to0$. The kernel in (\ref{landau}) is bounded by $t^2/2$, so $C$ converges to a continuous function. L\'evy's continuity theorem then keeps the spectrum non-negative and normalised.

\subsection*{The model and its parameters}

The Hamiltonian is
\begin{equation}
H=\varepsilon c^\dagger c+\Omega\, b^\dagger b+g\,c^\dagger c\,(b+b^\dagger).
\label{ham}
\end{equation}
The setting is cubic SrTiO$_3$ at $T=200$ K. One polar mode without dispersion is assumed, with $\Omega=50$ meV. The electron is modelled as a fixed charge on a spherical shell, whose radius is assumed to be $R=8\,a$. The compiled lattice constant $a=3.905$ \AA{} (Zhang 2017) gives $R=3.12$ nm.

The coupling follows from electrostatics. Outside the shell the displacement field is $D=e/(4\pi r^2)$, and inside it is zero. The field energy density is $D^2/(2\epsilon_0\epsilon)$, with $\epsilon_\infty$ for clamped ions and $\epsilon_s$ for relaxed ions. The difference, integrated over the outside, is the relaxation energy
\begin{equation}
\lambda=\frac{e^2}{8\pi\epsilon_0R}\left(\frac1{\epsilon_\infty}-\frac1{\epsilon_s}\right).
\label{lambda}
\end{equation}
Completing the square in (\ref{ham}) gives the relaxation energy $g^2/\Omega$, so $g^2=\lambda\Omega$. The compiled constants are $\epsilon_s=310$ (Hong 2013) and $\epsilon_\infty=5.2$ (Pishtshev 2010). They and $a$ are taken over unchanged as model constants at 200 K. Letting $\epsilon_s$ grow without limit would raise $\lambda$ by 1.7 percent.

The results are $\lambda=43.6$ meV, $g=46.7$ meV and the dimensionless coupling $S=g^2/\Omega^2=0.872$. The thermal phonon number $n=1/(e^{\Omega/k_BT}-1)$ is 0.0582. 

\subsection*{Exact solution}

With the electron present, the phonon Hamiltonian is that of a displaced oscillator:
\begin{equation}
H_1=\varepsilon-S\Omega+\Omega\,(b^\dagger+\sqrt S)(b+\sqrt S).
\end{equation}
Let $D(z)=\exp(zb^\dagger-z^*b)$. Since $D^\dagger(\sqrt S)\,b\,D(\sqrt S)=b+\sqrt S$, the Green function for $t>0$ is
\begin{equation}
G(t)=-ie^{-i(\varepsilon-S\Omega)t}
\left\langle D(-\sqrt S\,e^{i\Omega t})\,D(\sqrt S)\right\rangle .
\end{equation}
The product of the two displacements is $e^{-iS\sin\Omega t}D(z)$ with $z=\sqrt S(1-e^{i\Omega t})$. The thermal average is $\langle D(z)\rangle=e^{-(n+1/2)|z|^2}$, and $|z|^2=2S(1-\cos\Omega t)$. Therefore $G=G_0e^{C}$ with
\begin{equation}
C(t)=S\left[(n+1)(e^{-i\Omega t}-1)+n(e^{i\Omega t}-1)+i\Omega t\right].
\label{exact}
\end{equation}

Now take the general route. The second-order self-energy is
\begin{equation}
\Sigma(\varepsilon+x)=g^2\left[\frac{n+1}{x-\Omega+i0}+\frac{n}{x+\Omega+i0}\right],
\label{one}
\end{equation}
so $\beta(w)=g^2[(n+1)\delta(w-\Omega)+n\delta(w+\Omega)]$. Inserted in (\ref{landau}), it reproduces (\ref{exact}) term by term. For this Hamiltonian the second-order cumulant is thus the full answer, at any $g$ and $T$.

\subsection*{Lines and weights}

Emissions and absorptions are independent Poisson events with means $S(n+1)$ and $Sn$. Let $l$ be the number of emissions minus the number of absorptions. The line $l$ lies at $x_l=(l-S)\Omega$. Summing over all pairs of event numbers with the same $l$ gives its weight:
\begin{equation}
p_l=e^{-S(2n+1)}\left(\frac{n+1}{n}\right)^{l/2}
I_{|l|}\!\left(2S\sqrt{n(n+1)}\right),
\label{weights}
\end{equation}
where $I_l$ is the modified Bessel function.

\begin{center}
\begin{tabular}{rrr}
$l$ & $x_l$ (meV) & $p_l$\\ \hline
$-1$ & $-93.6$ & 0.0196\\
$0$ & $-43.6$ & 0.396\\
$1$ & $6.42$ & 0.357\\
$2$ & $56.4$ & 0.163\\
$3$ & $106$ & 0.0500
\end{tabular}
\end{center}

The comparison with the general statement is direct.
\begin{itemize}
\item \textbf{Sum and centroid.} The weights add up to 1. The mean of $l$ is $S(n+1)-Sn=S$, so the mean of $x_l$ is zero and the centroid is $\varepsilon$.
\item \textbf{Main-line energy.} Equation (\ref{one}) gives $\Sigma(\varepsilon)=-g^2/\Omega=-S\Omega$, which is the position of the line $l=0$. The thermal terms cancel in this shift.
\item \textbf{Weight without events.} The slope is $\Sigma'(\varepsilon)=-S(2n+1)$, so $Z=0.378$.
\item \textbf{Width of the whole pattern.} The variance is $\int\beta\,dw=g^2(2n+1)$, which gives a standard deviation of 49.3 meV.
\end{itemize}
The line $l=0$ weighs $p_0=0.396$, more than $Z$. One emission and one absorption return the electron to the same energy, and such pairs supply the factor $I_0>1$. Here $Z$ is the probability of no event; it equals the weight of the line when $n=0$.

\subsection*{When $Z$ becomes complex}

Let $\Sigma$ continue analytically, and remain bounded, into a strip below the real axis. In the Fourier integral for $C$, move the path down into this strip. It crosses the double pole at $x=0$, and the remainder decays exponentially with $t$. What is left is
\begin{equation}
C(t)\to\Sigma'(\varepsilon)-i\Sigma(\varepsilon)t\qquad(t\to\infty).
\label{long}
\end{equation}
The term without events has a pole at energy $\varepsilon+\mathrm{Re}\,\Sigma(\varepsilon)$, with decay parameter $\Gamma=-\mathrm{Im}\,\Sigma(\varepsilon)$ and amplitude $Z=e^{\Sigma'(\varepsilon)}$. This amplitude has a phase if $\mathrm{Im}\,\Sigma$ has a slope at $\varepsilon$.

The smallest example replaces $i0$ in (\ref{one}) by $i\gamma$, with an assumed damping $\gamma=10$ meV. This defines a second model by its self-energy; its spectrum is the cumulant spectrum of that self-energy. Now $\beta$ is a sum of two Lorentzians and is finite at $w=0$. With $w_\pm=\pm\Omega-i\gamma$, the pole calculation gives for $t>0$
\begin{equation}
C(t)=g^2\left[(n+1)\frac{e^{-iw_+t}+iw_+t-1}{w_+^2}
+n\,\frac{e^{-iw_-t}+iw_-t-1}{w_-^2}\right].
\label{damped}
\end{equation}
The terms $e^{-iw_\pm t}$ decay as $e^{-\gamma t}$, which confirms (\ref{long}) with
\begin{align}
\Sigma(\varepsilon)&=-g^2\,\frac{\Omega+i(2n+1)\gamma}{\Omega^2+\gamma^2},\\
\Sigma'(\varepsilon)&=-g^2\,\frac{(2n+1)(\Omega^2-\gamma^2)+2i\Omega\gamma}{(\Omega^2+\gamma^2)^2}.
\end{align}
Write $Z=|Z|e^{i\varphi}$ and let $y$ be the energy measured from $\varepsilon+\mathrm{Re}\,\Sigma(\varepsilon)$. The term without events is
\begin{equation}
A_0(y)=\frac{|Z|}{\pi}\,\frac{\Gamma\cos\varphi-y\sin\varphi}{y^2+\Gamma^2}.
\label{fano}
\end{equation}
Setting $y=\Gamma\tan\vartheta$ turns it into $|Z|[\cos(2\vartheta+\varphi)+\cos\varphi]/(2\pi\Gamma)$. Its maximum therefore lies at $y=-\Gamma\tan(\varphi/2)$.

The numbers are $\mathrm{Re}\,\Sigma(\varepsilon)=-41.9$ meV, $\Gamma=9.36$ meV, $|Z|=0.422$ and $\varphi=-0.322$ rad. The negative phase moves the maximum of $A_0$ up by 1.52 meV. At $y=+\Gamma$, $A_0$ is 2.00 times as high as at $y=-\Gamma$; a symmetric Lorentzian would give 1.

The other terms follow by expanding the decaying exponentials in (\ref{damped}):
\begin{equation}
A(\varepsilon+x)=-\frac1\pi\,\mathrm{Im}\sum_{k,m=0}^{\infty}
\frac{Z\,\mu_+^k\mu_-^m}{k!\,m!}\,
\frac{1}{x-\Sigma(\varepsilon)-kw_+-mw_-},
\label{series}
\end{equation}
with $\mu_+=g^2(n+1)/w_+^2$ and $\mu_-=g^2n/w_-^2$. For the full sum, the same ratio of heights is 1.87, so the asymmetry survives the overlap with the satellites. By itself, $A_0$ becomes negative for $y<\Gamma\cot\varphi$ when $-\pi/2<\varphi<0$. The full sum is non-negative, because it is the spectrum of (\ref{landau}) with $\beta\ge0$. A complex $Z$ is thus the amplitude of one term, while the probability interpretation belongs to the complete spectrum.